# Mean downward step of a grained exponential-down model without its elastic bin: a numerical check

```python
"""
Result under test: an exponential-down law exp(-s/a), sampled at steps
s = k*d with k = 1, 2, ... (elastic bin k = 0 excluded), has the mean
downward step m = d/(1-exp(-d/a)), about 254 cm-1 for a=200, d=100 cm-1.
a: decay length of the continuous law; d: grain width; s: downward step.
All energies are in cm-1. Net energy changes are positive upward.
The example uses rough methane-like vibrations at a graphene-growth
temperature; anharmonicity and rotation are left out.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad

a = 200.0
d = 100.0
temperature = 1300.0
threshold = 36000.0


def grained_mean(decay, grain):
    return grain / (1.0 - np.exp(-grain / decay))


def summed_mean(decay, grain, elastic_weight=0.0, last=5000):
    k = np.arange(last + 1)
    weight = np.exp(-k * grain / decay)
    weight[0] = elastic_weight
    return grain * np.sum(k * weight) / np.sum(weight)


# Continuous law and its sampled versions.
norm = quad(lambda s: np.exp(-s / a), 0, 40 * a)[0]
continuous_mean = quad(lambda s: s * np.exp(-s / a), 0, 40 * a)[0] / norm
assert abs(continuous_mean - a) < 1e-6
x = d / a
q = np.exp(-x)
k = np.arange(1, 2001)
S0 = np.sum(q**k)
S1 = np.sum(k * q**k)
assert np.isclose(S0, q / (1 - q), rtol=1e-12)
assert np.isclose(S1, q / (1 - q)**2, rtol=1e-12)
m = summed_mean(a, d)
for grain in (10.0, 50.0, 100.0, 300.0, 1000.0):
    assert np.isclose(summed_mean(a, grain), grained_mean(a, grain), rtol=1e-11)
assert abs(m - 254.0) < 0.5
full_elastic = summed_mean(a, d, 1.0)
half_elastic = summed_mean(a, d, 0.5)
assert np.isclose(full_elastic, d / np.expm1(x), rtol=1e-11)
assert np.isclose(half_elastic, d / np.sinh(x), rtol=1e-11)
half_error_ratio = (a - half_elastic) / (a - summed_mean(a, d / 2, 0.5))
assert 3.5 < half_error_ratio < 4.5

# Small-grain expansion, from symbolic algebra.
z = sp.symbols("z")
series = sp.series(z / (1 - sp.exp(-z)), z, 0, 6).removeO()
expected = 1 + z / 2 + z**2 / 12 - z**4 / 720
assert sp.expand(series - expected) == 0
series_terms = [a * float(series.coeff(z, n)) * x**n for n in (1, 2, 4)]
assert abs(a + sum(series_terms) - m) < 0.001

# Integrate the continuous law over start and destination grains.
nodes, node_weights = np.polynomial.legendre.leggauss(16)
u = 0.5 * d * (nodes + 1)
w = 0.5 * d * node_weights
jump = np.zeros(151)
for n in range(1, len(jump)):
    distance = n * d + u[:, None] - u[None, :]
    jump[n] = np.sum(w[:, None] * w[None, :] * np.exp(-distance / a)) / (a * d)
# Same-grain landings occupy the triangle below the starting energy.
unit = 0.5 * (nodes + 1)
unit_w = 0.5 * node_weights
inside = np.exp(-u[:, None] * (1 - unit[None, :]) / a)
jump[0] = np.sum(w[:, None] * u[:, None] * unit_w[None, :] * inside) / (a * d)
assert np.isclose(np.sum(jump), 1.0, atol=1e-11)
leaving = np.sum(jump[1:])
all_jump_mean = d * np.sum(np.arange(len(jump)) * jump)
leaving_mean = all_jump_mean / leaving
assert np.isclose(leaving, (1 - q) / x, atol=1e-11)
assert np.isclose(leaving_mean, m, atol=1e-7)
assert np.isclose(all_jump_mean, a, atol=1e-7)

# Decay length that gives the wanted conditional mean.
a_matched = -d / np.log(1 - d / a)
matched_mean = summed_mean(a_matched, d)
assert np.isclose(matched_mean, a, atol=1e-9)

# Count harmonic states on the grains, one oscillator at a time.
vibrations = [1300] * 3 + [1500] * 2 + [2900] + [3000] * 3
states = np.zeros(801)
states[0] = 1.0
for wavenumber in vibrations:
    shift = int(wavenumber / d)
    for i in range(shift, len(states)):
        states[i] += states[i - shift]
center = int(threshold / d)
fit = np.arange(center - 30, center + 31)
density_slope = np.polyfit(fit * d, np.log(states[fit]), 1)[0]
e = 1.0 / density_slope
kT = constants.k * temperature / (constants.h * constants.c * 100)


def upward_length(decay):
    return 1.0 / (1.0 / decay + 1.0 / kT - 1.0 / e)


def local_net(decay, grain, elastic_weight=0.0):
    n = np.arange(1, 5001)
    down = np.exp(-n * grain / decay)
    up = np.exp(-n * grain / upward_length(decay))
    total = elastic_weight + np.sum(up + down)
    return grain * np.sum(n * (up - down)) / total


g = upward_length(a)
up_norm = quad(lambda s: np.exp(-s / g), 0, 40 * g)[0]
up_moment = quad(lambda s: s * np.exp(-s / g), 0, 40 * g)[0]
continuous_net = (up_moment - continuous_mean * norm) / (up_norm + norm)
assert np.isclose(continuous_net, g - a, atol=1e-6)
net_excluded = local_net(a, d)
net_elastic = local_net(a, d, 1.0)
net_matched = local_net(a_matched, d)
assert abs(net_excluded) > abs(continuous_net)
error_ratio = ((net_elastic - continuous_net)
               / (local_net(a, d / 2, 1.0) - continuous_net))
assert 3.5 < error_ratio < 4.5

# Solve the normalization with counted states and upward steps.
A = np.zeros(len(states))
starts = np.arange(center - 15, center + 15)
nets, up_fractions, down_means, weighted_means = [], [], [], []
for j in range(len(states) - 1, starts[0] - 1, -1):
    higher = np.arange(j + 1, len(states))
    rise = (higher - j) * d
    up = (A[higher] * np.exp(-rise / a - rise / kT)
          * states[higher] / states[j])
    lower = np.arange(j)
    drop = (j - lower) * d
    down_shape = np.exp(-drop / a)
    A[j] = (1.0 - np.sum(up)) / np.sum(down_shape)
    assert A[j] > 0
    if j in starts:
        down = A[j] * down_shape
        nets.append(np.sum(rise * up) - np.sum(drop * down))
        up_fractions.append(np.sum(up))
        down_means.append(np.sum(drop * down) / np.sum(down))
        weighted = states[lower] * down_shape
        weighted_means.append(np.sum(drop * weighted) / np.sum(weighted))
counted_net = np.mean(nets)
up_fraction = np.mean(up_fractions)
weighted_mean = np.mean(weighted_means)
assert np.allclose(down_means, m, atol=1e-8)
# Allow for curvature and residual ripple in the counted state density.
assert abs(counted_net - net_excluded) < 2.0
weighted_decay = 1.0 / (1.0 / a + 1.0 / e)
assert abs(weighted_mean - grained_mean(weighted_decay, d)) < 2.0

# Energy floor and sparse low levels.
floor_start = 1300.0
n_floor = int(floor_start / d)
floor_mean = summed_mean(a, d, last=n_floor)
floor_formula = d * (1 / (1 - q) - n_floor * q**n_floor / (1 - q**n_floor))
assert np.isclose(floor_mean, floor_formula, atol=1e-9)
sparse_start = 3000.0
n_sparse = int(sparse_start / d)
occupied = np.flatnonzero(states[:n_sparse] > 0)
sparse_steps = sparse_start - occupied * d
sparse_weights = np.exp(-sparse_steps / a)
sparse_mean = np.sum(sparse_steps * sparse_weights) / np.sum(sparse_weights)
doubled_mean = summed_mean(2 * a, d)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Decay length a", a, "cm-1", 1)
show("Grain width d", d, "cm-1", 1)
show("Ratio x = d/a", x, digits=4)
show("Grain factor q = exp(-x)", q, digits=6)
show("Sum S0 of q^k, k>=1", S0, digits=6)
show("Sum S1 of k q^k, k>=1", S1, digits=6)
show("Continuous mean downward step", continuous_mean, "cm-1")
show("Grained mean m, elastic bin excluded", m, "cm-1")
show("Excess m-a", m - a, "cm-1")
show("Relative excess", 100 * (m / a - 1), "percent", 2)
for order, term in zip((1, 2, 4), series_terms):
    show(f"Series term of order x^{order}", term, "cm-1", 4)
show("Mean with full elastic bin", full_elastic, "cm-1")
show("Mean with half elastic bin", half_elastic, "cm-1")
show("Half-bin error ratio, grain d to d/2", half_error_ratio)
for grain in (10.0, 50.0, 300.0, 1000.0):
    show(f"Grained mean for d={grain:.0f} cm-1", summed_mean(a, grain), "cm-1")
show("Bin-integrated probability of leaving grain", leaving, digits=6)
show("Bin-integrated probability of staying", jump[0], digits=6)
show("Bin-integrated mean of leaving jumps", leaving_mean, "cm-1")
show("Bin-integrated mean of all downward events", all_jump_mean, "cm-1")
show("Matched decay length a'", a_matched, "cm-1")
show("Grained mean using a'", matched_mean, "cm-1")
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", kT, "cm-1", 2)
show("Rough dissociation threshold", threshold, "cm-1", 0)
print("Rough vibrations:", ", ".join(map(str, vibrations)), "cm-1")
show("Local state-density growth length e", e, "cm-1", 1)
show("Upward decay length g", g, "cm-1", 2)
show("Continuous net change per collision", continuous_net, "cm-1", 2)
show("Grained net change, elastic excluded", net_excluded, "cm-1", 2)
show("Ratio of grained to continuous net change", net_excluded / continuous_net)
show("Grained net change, elastic kept once", net_elastic, "cm-1", 2)
show("Elastic-kept error ratio, grain d to d/2", error_ratio)
show("Grained net change using a', elastic excluded", net_matched, "cm-1", 2)
show("Counted-state net change, elastic excluded, average over starts", counted_net, "cm-1", 2)
show("Counted-state upward fraction, average over starts", up_fraction, digits=4)
show("Counted-state conditional downward mean", np.mean(down_means), "cm-1")
show("Downward mean with state-density weights, average over starts", weighted_mean, "cm-1", 2)
show("Floor test starting energy", floor_start, "cm-1", 0)
show("Downward mean with floor", floor_mean, "cm-1", 2)
show("Sparse-level test starting energy", sparse_start, "cm-1", 0)
print("Occupied grains below that energy:", len(occupied), "of", n_sparse)
show("Downward mean on occupied grains only", sparse_mean, "cm-1", 2)
show("Grained mean if a doubles", doubled_mean, "cm-1", 2)
print("checks complete")
```

Running it gives:

```
Decay length a: 200.0 cm-1
Grain width d: 100.0 cm-1
Ratio x = d/a: 0.5000
Grain factor q = exp(-x): 0.606531
Sum S0 of q^k, k>=1: 1.541494
Sum S1 of k q^k, k>=1: 3.917698
Continuous mean downward step: 200.000 cm-1
Grained mean m, elastic bin excluded: 254.149 cm-1
Excess m-a: 54.149 cm-1
Relative excess: 27.07 percent
Series term of order x^1: 50.0000 cm-1
Series term of order x^2: 4.1667 cm-1
Series term of order x^4: -0.0174 cm-1
Mean with full elastic bin: 154.149 cm-1
Mean with half elastic bin: 191.903 cm-1
Half-bin error ratio, grain d to d/2: 3.915
Grained mean for d=10 cm-1: 205.042 cm-1
Grained mean for d=50 cm-1: 226.041 cm-1
Grained mean for d=300 cm-1: 386.165 cm-1
Grained mean for d=1000 cm-1: 1006.784 cm-1
Bin-integrated probability of leaving grain: 0.786939
Bin-integrated probability of staying: 0.213061
Bin-integrated mean of leaving jumps: 254.149 cm-1
Bin-integrated mean of all downward events: 200.000 cm-1
Matched decay length a': 144.270 cm-1
Grained mean using a': 200.000 cm-1
Temperature: 1300 K
Thermal energy kT: 903.55 cm-1
Rough dissociation threshold: 36000 cm-1
Rough vibrations: 1300, 1300, 1300, 1500, 1500, 2900, 3000, 3000, 3000 cm-1
Local state-density growth length e: 5614.4 cm-1
Upward decay length g: 168.67 cm-1
Continuous net change per collision: -31.33 cm-1
Grained net change, elastic excluded: -41.57 cm-1
Ratio of grained to continuous net change: 1.327
Grained net change, elastic kept once: -30.56 cm-1
Elastic-kept error ratio, grain d to d/2: 3.956
Grained net change using a', elastic excluded: -25.16 cm-1
Counted-state net change, elastic excluded, average over starts: -41.26 cm-1
Counted-state upward fraction, average over starts: 0.4457
Counted-state conditional downward mean: 254.149 cm-1
Downward mean with state-density weights, average over starts: 247.34 cm-1
Floor test starting energy: 1300 cm-1
Downward mean with floor: 252.19 cm-1
Sparse-level test starting energy: 3000 cm-1
Occupied grains below that energy: 6 of 30
Downward mean on occupied grains only: 170.68 cm-1
Grained mean if a doubles: 452.08 cm-1
checks complete
```
